# Jahn-Teller distortion and bond inequivalence of a tetramethyltin T2 hole: a numerical check

```python
"""
Result under test: four tetrahedral bond orbitals span A1+T2. A T2 hole is
Jahn-Teller active. In the linear harmonic model it makes one bond long and
three short if E_T > E_E, but leaves four equal bonds if E_E > E_T.
E_T = F^2/(6 k): stabilization by t2 stretches; E_E = F_E^2/(2 K_E): by e bends.
k, F: stretch stiffness and hole force on one bond; K_E, F_E: same for e bends,
with the normalized sideways displacement of the methyl groups as coordinate.
n: real unit vector of the hole in T2; q_i: lengthening of bond i.
Energies are in eV and lengths in nm. Parameters are illustrative round
values, not a molecular calculation. The k and F for the t2 stretches are close
to tetramethyltin. Its bend force is about three times the F_E used here, so its
e bends gain more than its t2 stretches. Its t2 bends, left out of the energy
surface here, gain about as much as its e bends. The example therefore shows the
E_T > E_E case of the model and does not settle the shape of the real ion.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize

k, F = 1400.0, 40.0
K_E, F_E = 120.0, 3.0
beta = -0.9                  # coupling of neighbouring bond orbitals, eV
bond_depth = 3.0             # Morse depth, eV
tin_share, zeta = 0.2, 0.3   # tin p share of T2; atomic spin-orbit constant, eV
mass_methyl, mass_tin = 15.035, 118.71   # atomic mass units
temperature = 300.0          # K

bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
T = bonds / 2.0              # columns are the three T2 orbitals
M_theta = np.diag([-0.5, -0.5, 1.0])
M_eps = np.diag([np.sqrt(3) / 2, -np.sqrt(3) / 2, 0.0])
axis = np.array([0.0, 0.0, 1.0])
trigonal = np.ones(3) / np.sqrt(3)
orthorhombic = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)

# ---- Symmetry from the explicit operations of the tetrahedron ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        match = [[np.allclose(R @ b, c) for c in bonds] for b in bonds]
        if all(any(row) for row in match):
            group.append((R, [row.index(True) for row in match]))
assert len(group) == 24


def class_key(R):
    return int(round(np.linalg.det(R))), int(round(np.trace(R)))


classes = [(1, 3), (1, 0), (1, -1), (-1, -1), (-1, 1)]
table = {"A1": [1, 1, 1, 1, 1], "A2": [1, 1, 1, -1, -1],
         "E": [2, -1, 2, 0, 0], "T1": [3, 0, -1, 1, -1],
         "T2": [3, 0, -1, -1, 1]}


def reduce_characters(characters):
    result = {}
    for name, row in table.items():
        value = sum(c * row[classes.index(class_key(R))]
                    for c, (R, _) in zip(characters, group)) / 24
        assert abs(value - round(value)) < 1e-10
        if round(value):
            result[name] = int(round(value))
    return result


fixed = [sum(i == j for i, j in enumerate(p)) for _, p in group]
bond_rep = reduce_characters(fixed)
square_rep = reduce_characters([(np.trace(R)**2 + np.trace(R @ R)) / 2
                                for R, _ in group])
vibration_rep = reduce_characters([
    (1 + f) * np.trace(R) - np.trace(R) - np.linalg.det(R) * np.trace(R)
    for f, (R, _) in zip(fixed, group)])
assert bond_rep == {"A1": 1, "T2": 1}
assert square_rep == {"A1": 1, "E": 1, "T2": 1}
assert vibration_rep == {"A1": 1, "E": 1, "T2": 2}
for R, p in group:           # the chosen orbitals transform as a vector
    P = np.zeros((4, 4))
    P[p, range(4)] = 1
    assert np.allclose(P @ T, T @ R)


def bond_sets(n):
    density = np.outer(n, n)
    subgroup = [p for R, p in group if np.allclose(R @ density @ R.T, density)]
    return sorted(len(s) for s in {frozenset(p[i] for p in subgroup)
                                  for i in range(4)})


assert bond_sets(axis) == [4]
assert bond_sets(trigonal) == [1, 3]
assert bond_sets(orthorhombic) == [2, 2]
orbital_levels = np.linalg.eigvalsh(beta * (np.ones((4, 4)) - np.eye(4)))
assert np.allclose(orbital_levels, [3 * beta, -beta, -beta, -beta])

# ---- Bends change the couplings between pairs of bond orbitals ----
pairs = [((0, 1), (2, 3)), ((0, 2), (1, 3)), ((0, 3), (1, 2))]


def pair_coupling(values):
    h = np.zeros((4, 4))
    for two_pairs, two_values in zip(pairs, values):
        for (i, j), v in zip(two_pairs, two_values):
            h[i, j] = h[j, i] = v
    return T.T @ h @ T


e_bends = [pair_coupling([(v, v) for v in pattern]) for pattern in
           [np.array([-1, -1, 2]) / np.sqrt(12), np.array([1, -1, 0]) / 2]]
t_bends = [pair_coupling([(float(a == b) / np.sqrt(2),
                          -float(a == b) / np.sqrt(2)) for b in range(3)])
           for a in range(3)]
scale = e_bends[0][2, 2]
assert scale > 0.1
assert np.allclose(e_bends[0] / scale, M_theta)
assert np.allclose(e_bends[1] / scale, M_eps)
bend_ratio = (sum((trigonal @ m @ trigonal)**2 for m in t_bends)
              / sum((axis @ m @ axis)**2 for m in e_bends))
assert abs(bend_ratio - 0.5) < 1e-12

# ---- Energy surface; coordinates are in units of 0.01 nm ----
morse_a = np.sqrt(k / (2 * bond_depth))
levi = np.zeros((3, 3, 3))
for a, b, c in itertools.permutations(range(3)):
    levi[a, b, c] = np.linalg.det(np.eye(3)[[a, b, c]])
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
LS = sum(np.kron(-1j * levi[a], pauli[a] / 2) for a in range(3))
assert np.allclose(np.linalg.eigvalsh(LS), [-1, -1, .5, .5, .5, .5])


def model(coords, bend_force=F_E, mixing=False, spin_orbit=0.0, morse=False):
    q, bend = 0.01 * coords[:4], 0.01 * coords[4:]
    y = (1 - np.exp(-morse_a * q)) / morse_a if morse else q
    elastic = k * (y @ y) / 2 + K_E * (bend @ bend) / 2
    bend_h = bend_force * (bend[0] * M_theta + bend[1] * M_eps)
    if mixing:
        h = -F * np.diag(y) - beta * np.ones((4, 4)) + T @ bend_h @ T.T
    else:
        h = -F * T.T @ np.diag(y) @ T + bend_h
    if spin_orbit:
        h = np.kron(h, np.eye(2)) - spin_orbit * LS
    return elastic, h


def sheet(coords, **options):
    elastic, h = model(coords, **options)
    return elastic + np.linalg.eigvalsh(h)[0]


def find_minimum(**options):
    rng = np.random.default_rng(4)
    runs = [minimize(sheet, 0.5 * rng.normal(size=6),
                     args=(), method="BFGS", options={"gtol": 1e-6})
            if not options else
            minimize(lambda x: sheet(x, **options), 0.5 * rng.normal(size=6),
                     method="BFGS", options={"gtol": 1e-6})
            for _ in range(10)]
    best = min(runs, key=lambda run: run.fun)
    return best.fun, np.sort(0.01 * best.x[:4])[::-1]


E_A = F**2 / (8 * k)
E_T = F**2 / (6 * k)
E_E = F_E**2 / (2 * K_E)
critical_force = np.sqrt(2 * K_E * E_T)


def w(n):
    return (n[0] * n[1])**2 + (n[1] * n[2])**2 + (n[2] * n[0])**2


# Relax the lattice numerically for arbitrary fixed hole orbitals.
rng = np.random.default_rng(8)
for _ in range(6):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)

    def fixed_hole_energy(x):
        elastic, h = model(x)
        return elastic + n @ h @ n

    relaxed = minimize(fixed_hole_energy, np.zeros(6), method="BFGS",
                       options={"gtol": 1e-7}).fun
    formula = -E_A - E_E * (1 - 3 * w(n)) - 3 * E_T * w(n)
    assert abs(relaxed - formula) < 1e-6

# Linear force at the tetrahedral point, including both signs.
pattern = np.array([3, -1, -1, -1]) / np.sqrt(12)
step = 1e-6                  # nm
slopes = [sheet(np.r_[sign * pattern * step / 0.01, 0, 0]) / step
          for sign in (1, -1)]
assert np.allclose(slopes, [-F / np.sqrt(3), -F / np.sqrt(12)], atol=0.002)
t_matrix = T.T @ np.diag(pattern) @ T
assert abs(np.trace(t_matrix)) < 1e-12          # filled T2 shell
assert abs(np.ones(4) @ np.diag(pattern) @ np.ones(4) / 4) < 1e-12  # A1 hole

minimum_energy, lengths = find_minimum()
assert abs(minimum_energy + E_A + E_T) < 1e-5
assert np.allclose(lengths, F / k * np.array([3/4, 1/12, 1/12, 1/12]),
                   atol=5e-5)
strong_bend = 9.0
strong_energy, strong_lengths = find_minimum(bend_force=strong_bend)
assert abs(strong_energy + E_A + strong_bend**2 / (2 * K_E)) < 1e-5
assert np.ptp(strong_lengths) < 5e-5

# Check the barrier point from its gradient and full Hessian.
share_110 = (T @ orthorhombic)**2
bend_110 = [-F_E / K_E * (orthorhombic @ m @ orthorhombic)
            for m in (M_theta, M_eps)]
saddle = np.r_[F / k * share_110, bend_110] / 0.01
d, unit = 0.01, np.eye(6)
gradient = [(sheet(saddle + d*u) - sheet(saddle - d*u)) / (2*d) for u in unit]
hessian = np.array([[(sheet(saddle + d*(u+v)) - sheet(saddle + d*(u-v))
                     - sheet(saddle - d*(u-v)) + sheet(saddle - d*(u+v)))
                    / (4*d*d) for v in unit] for u in unit])
curvatures = np.linalg.eigvalsh(hessian)
assert np.max(np.abs(gradient)) < 1e-5
assert curvatures[0] < -1e-5 and curvatures[1] > 1e-5
barrier = sheet(saddle) - minimum_energy
assert abs(barrier - (E_T - E_E) / 4) < 1e-5

# ---- Omitted static effects ----
mixed_energy, mixed_lengths = find_minimum(mixing=True)
spin_orbit = tin_share * zeta
so_energy, so_lengths = find_minimum(spin_orbit=spin_orbit)
so_gain = -spin_orbit / 2 - E_A - so_energy
morse_energy, morse_lengths = find_minimum(morse=True)
for changed in (mixed_lengths, so_lengths, morse_lengths):
    assert changed[0] - changed[1] > 0.01
assert mixed_energy < minimum_energy

# ---- Stretch frequency from Cartesian motion ----
B = np.zeros((4, 15))
for i, b in enumerate(bonds / np.sqrt(3)):
    B[i, :3] = -b
    B[i, 3*(i+1):3*(i+2)] = b
masses = np.repeat([mass_tin] + [mass_methyl] * 4, 3) * const.atomic_mass
mass_weighted = B / np.sqrt(masses)
k_SI = k * const.e / 1e-18
omega_squared = np.linalg.eigvalsh(k_SI * mass_weighted.T @ mass_weighted)[-4:]
predicted = k_SI / const.atomic_mass * (1/mass_methyl + 4/(3*mass_tin))
assert np.allclose(omega_squared[1:], predicted, rtol=1e-10)
quantum = const.hbar * np.sqrt(omega_squared[-1]) / const.e

# ---- Quantum motion on the coupled surfaces, t2 stretches only ----
W = [np.abs(levi[a]) for a in range(3)]
coupling = F / 2 * np.sqrt(quantum / (2 * k))


def vibronic(maximum, strength):
    states = [s for s in itertools.product(range(maximum + 1), repeat=3)
              if sum(s) <= maximum]
    index = {s: i for i, s in enumerate(states)}
    X = np.zeros((3, len(states), len(states)))
    for s, i in index.items():
        for a in range(3):
            up = list(s)
            up[a] += 1
            j = index.get(tuple(up))
            if j is not None:
                X[a, i, j] = X[a, j, i] = np.sqrt(up[a])
    H = np.kron(np.diag([quantum * sum(s) for s in states]), np.eye(3))
    for a in range(3):
        H -= strength * np.kron(X[a], W[a])
    return H, X


weak = 0.01 * quantum
weak_H, _ = vibronic(3, weak)
weak_level = np.linalg.eigvalsh(weak_H)[0]
assert abs(weak_level / (-2 * weak**2 / quantum) - 1) < 0.002
small_H, small_X = vibronic(12, coupling)
small_levels, vectors = eigh(small_H, subset_by_index=[0, 3])
for X in small_X:            # mean distortion over the ground triplet
    total = 0.0
    for column in vectors[:, :3].T:
        amplitudes = column.reshape(-1, 3)
        total += np.sum(amplitudes * (X @ amplitudes))
    assert abs(total) < 1e-7
large_H, _ = vibronic(15, coupling)
levels = eigh(large_H, eigvals_only=True, subset_by_index=[0, 3])
assert np.ptp(levels[:3]) < 1e-8
assert levels[3] - levels[2] > 1e-5
assert np.allclose(small_levels, levels, atol=2e-4)  # finite phonon basis
splitting = levels[3] - levels[0]
period = const.h / (splitting * const.e) * 1e15
thermal = const.k * temperature / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Bond orbital symmetry:", bond_rep)
print("Symmetric square of T2:", square_rep)
print("Vibrations of SnC4 skeleton:", vibration_rep)
for name, n in [("axis", axis), ("111", trigonal), ("110", orthorhombic)]:
    print(f"Hole {name}: bond shares", np.round((T @ n)**2, 4),
          "sets", bond_sets(n))
show("Stretch stiffness k", k, "eV/nm^2", 1)
show("Hole force F", F, "eV/nm", 1)
show("Bend stiffness K_E", K_E, "eV/nm^2", 1)
show("Bend force F_E", F_E, "eV/nm", 1)
show("Orbital coupling beta", beta, "eV", 2)
show("A1 level minus alpha", orbital_levels[0], "eV", 2)
show("T2 level minus alpha", orbital_levels[-1], "eV", 2)
show("Slope, one bond lengthened", slopes[0], "eV/nm", 2)
show("Slope, opposite distortion", slopes[1], "eV/nm", 2)
show("A1 relaxation", E_A, "eV")
show("t2 stabilization E_T", E_T, "eV")
show("e stabilization E_E", E_E, "eV")
show("Critical bend force", critical_force, "eV/nm", 3)
show("Numerical minimum energy", minimum_energy, "eV")
show("Long bond change", lengths[0], "nm", 5)
show("Short bond change", lengths[1], "nm", 5)
show("Long minus short", lengths[0] - lengths[1], "nm", 5)
show("Long minus short", 10 * (lengths[0] - lengths[1]), "angstrom", 4)
show("Strong bend test force", strong_bend, "eV/nm", 1)
show("Strong bend: each bond change", strong_lengths.mean(), "nm", 5)
show("Barrier between trigonal wells", barrier, "eV")
show("Temperature", temperature, "K", 1)
show("Thermal energy", thermal, "eV")
show("A1-T2 gap", orbital_levels[-1] - orbital_levels[0], "eV", 2)
show("A1 mixing: extra energy gain", minimum_energy - mixed_energy, "eV")
show("A1 mixing: long bond change", mixed_lengths[0], "nm", 5)
show("Tin p share", tin_share, "", 2)
show("Atomic spin-orbit constant", zeta, "eV", 2)
show("Effective spin-orbit constant", spin_orbit, "eV", 3)
show("Spin-orbit: Jahn-Teller gain", so_gain, "eV")
show("Spin-orbit: long bond change", so_lengths[0], "nm", 5)
show("Morse depth", bond_depth, "eV", 2)
show("Morse range parameter", morse_a, "1/nm", 3)
show("Morse: long bond change", morse_lengths[0], "nm", 5)
show("Pair-coupling model: t2 bend gain / e bend gain", bend_ratio, "", 3)
show("Pair-coupling model: t2 bend extra stabilization", bend_ratio * E_E, "eV")
show("Methyl mass", mass_methyl, "u", 3)
show("Tin mass", mass_tin, "u", 2)
show("t2 stretch quantum", quantum, "eV")
show("Stretch-only tunnelling splitting", splitting, "eV", 5)
show("Stretch-only tunnelling period", period, "fs", 1)
print("checks complete")
```

Printed output:

```
Bond orbital symmetry: {'A1': 1, 'T2': 1}
Symmetric square of T2: {'A1': 1, 'E': 1, 'T2': 1}
Vibrations of SnC4 skeleton: {'A1': 1, 'E': 1, 'T2': 2}
Hole axis: bond shares [0.25 0.25 0.25 0.25] sets [4]
Hole 111: bond shares [0.75   0.0833 0.0833 0.0833] sets [1, 3]
Hole 110: bond shares [0.5 0.  0.  0.5] sets [2, 2]
Stretch stiffness k: 1400.0 eV/nm^2
Hole force F: 40.0 eV/nm
Bend stiffness K_E: 120.0 eV/nm^2
Bend force F_E: 3.0 eV/nm
Orbital coupling beta: -0.90 eV
A1 level minus alpha: -2.70 eV
T2 level minus alpha: 0.90 eV
Slope, one bond lengthened: -23.09 eV/nm
Slope, opposite distortion: -11.55 eV/nm
A1 relaxation: 0.1429 eV
t2 stabilization E_T: 0.1905 eV
e stabilization E_E: 0.0375 eV
Critical bend force: 6.761 eV/nm
Numerical minimum energy: -0.3333 eV
Long bond change: 0.02143 nm
Short bond change: 0.00238 nm
Long minus short: 0.01905 nm
Long minus short: 0.1905 angstrom
Strong bend test force: 9.0 eV/nm
Strong bend: each bond change: 0.00714 nm
Barrier between trigonal wells: 0.0382 eV
Temperature: 300.0 K
Thermal energy: 0.0259 eV
A1-T2 gap: 3.60 eV
A1 mixing: extra energy gain: 0.0311 eV
A1 mixing: long bond change: 0.02359 nm
Tin p share: 0.20
Atomic spin-orbit constant: 0.30 eV
Effective spin-orbit constant: 0.060 eV
Spin-orbit: Jahn-Teller gain: 0.1635 eV
Spin-orbit: long bond change: 0.02132 nm
Morse depth: 3.00 eV
Morse range parameter: 15.275 1/nm
Morse: long bond change: 0.02596 nm
Pair-coupling model: t2 bend gain / e bend gain: 0.500
Pair-coupling model: t2 bend extra stabilization: 0.0187 eV
Methyl mass: 15.035 u
Tin mass: 118.71 u
t2 stretch quantum: 0.0675 eV
Stretch-only tunnelling splitting: 0.00832 eV
Stretch-only tunnelling period: 497.0 fs
checks complete
```
